\section*{The frequency-weighted absorption sum rule and the infrared response of low-k films}

The static permittivity $k$ of an insulating film between metal lines helps to set their capacitance. The film's absorption spectrum also carries a frequency-weighted integral, which is studied here first for any medium and then for a model low-k film.

The medium is uniform, isotropic, linear and passive. Gaussian units are used, the electron has charge $-e$ and mass $m$, and $n$ is the density of all electrons, core electrons included. Wavelengths are long compared with the electronic orbitals, the electrons are non-relativistic, and the nuclei are fixed until part (e). With fields varying as $e^{-i\omega t}$,
\begin{equation}
P(t)=\int_0^\infty \chi(s)E(t-s)\,ds,\qquad
\varepsilon(\omega)=1+4\pi\int_0^\infty \chi(t)e^{i\omega t}dt .
\label{def}
\end{equation}
Causality is the lower limit $s=0$. Passivity means $\varepsilon''\equiv\mathrm{Im}\,\varepsilon\ge 0$ for $\omega>0$. Since $\chi$ is real, $\varepsilon(-\omega)=\varepsilon(\omega)^*$ on the real axis, so $\varepsilon'\equiv\mathrm{Re}\,\varepsilon$ is even and $\varepsilon''$ is odd.

\section*{(a) The response just after an impulse}
\textit{The field is $E(t)=J\delta(t)$. Find $\chi(0)$ and $\chi'(0)$ for interacting electrons.}

\textbf{Solution.} Let $N$ electrons occupy the volume $\mathcal V$, with $X=\sum_j x_j$ and
\begin{equation}
H=\sum_j\frac{p_j^2}{2m}+U(\mathbf r_1,\dots,\mathbf r_N).
\end{equation}
$U$ holds all Coulomb interactions and depends on positions only. The field adds the energy $+eXE(t)$. During the impulse this term dominates and the state is multiplied by $e^{-ieJX/\hbar}$. Positions are unchanged, while each momentum becomes $p_{jx}-eJ$. Afterwards
\begin{equation}
\frac{d\langle X\rangle}{dt}=\frac{i}{\hbar}\langle[H,X]\rangle=\frac1m\sum_j\langle p_{jx}\rangle ,
\end{equation}
because $U$ commutes with $X$. The mean momentum was zero in equilibrium, so this velocity starts at $-NeJ/m$. The polarization is $P=-e\,\Delta\langle X\rangle/\mathcal V$, and also $P=\chi(t)J$. Hence
\begin{equation}
\chi(0)=0,\qquad \chi'(0)=\frac{ne^2}{m}.
\label{short}
\end{equation}
Binding has had no time to act. Fields induced by the polarization start as $t$, change momenta as $t^2$ and displacements as $t^3$, so they leave \eqref{short} untouched.

The same fact can be stated for energy levels. Expanding the double commutator in the ground state and inserting a complete set of states gives
\begin{equation}
\langle[X,[H,X]]\rangle=2\langle XHX\rangle-2E_0\langle X^2\rangle=2\sum_\nu(E_\nu-E_0)|X_{\nu0}|^2 .
\end{equation}
Since $[H,X]=-i\hbar\sum_j p_{jx}/m$, the left side is $N\hbar^2/m$, and
\begin{equation}
\sum_\nu \frac{2m}{\hbar^2}(E_\nu-E_0)|X_{\nu0}|^2=N .
\label{trk}
\end{equation}
Take two electrons in one dimension, in atomic units, with attraction $-2/\sqrt{x^2+1}$ for each and repulsion $1/\sqrt{(x_1-x_2)^2+1}$. Diagonalization gives 2.000000 for the sum \eqref{trk}. After a momentum kick of 0.01 each, their displacement divided by that of free electrons is 0.99999 at $t=0.01$ and 0.719 at $t=2$, when the forces have acted.

A non-local potential does not commute with $x$, and the result can fail. For one electron in a harmonic well of unit frequency, add $0.2\,|g\rangle\langle g|$, where $g$ is the ground state of the well. The ground level rises from 0.5 to 0.7. The odd first excited level stays at 1.5, and $|x_{10}|^2=1/2$. The sum is therefore $2\times0.8\times\tfrac12=0.8$, as diagonalization confirms, instead of 1.

\section*{(b) The high-frequency limit}
\textit{Find the leading behaviour of $\varepsilon-1$ at large frequency, on the imaginary and on the real axis.}

\textbf{Solution.} Put $\omega=i\xi$ with $\xi>0$ and substitute $s=\xi t$ in \eqref{def}:
\begin{equation}
\xi^2[\varepsilon(i\xi)-1]=4\pi\int_0^\infty \xi\,\chi(s/\xi)\,e^{-s}ds .
\end{equation}
For large $\xi$, $\xi\chi(s/\xi)\to s\chi'(0)$. If $\chi$ is bounded, then $|\chi(t)|\le Ct$ for some constant $C$, the integrand stays below $Cse^{-s}$, and the limit may be taken inside. With $\int_0^\infty se^{-s}ds=1$,
\begin{equation}
\xi^2[\varepsilon(i\xi)-1]\to 4\pi\chi'(0)=\frac{4\pi ne^2}{m}\equiv\omega_p^2 .
\label{imaglimit}
\end{equation}
On the real axis, integrate \eqref{def} by parts twice. The terms at $t=\infty$ vanish for a decaying response, and $\chi(0)=0$, so
\begin{equation}
\varepsilon(\omega)-1=-\frac{4\pi}{\omega^2}\left[\chi'(0)+\int_0^\infty\chi''(t)e^{i\omega t}dt\right]\to-\frac{\omega_p^2}{\omega^2}.
\label{reallimit}
\end{equation}
The last integral tends to zero if $\chi''$ is integrable, which is assumed from here on. This is the response of free electrons: $-m\omega^2x=-eE$ gives $x=eE/m\omega^2$ and $P=-nex=-ne^2E/m\omega^2$.

\section*{(c) Dispersion relations}
\textit{Express $\varepsilon'(\omega)$ and $\varepsilon(i\xi)$ through the absorption $\varepsilon''$.}

\textbf{Solution.} The factor $e^{i\omega t}$ decays for $\mathrm{Im}\,\omega>0$, so $f(z)=\varepsilon(z)-1$ is analytic in the upper half plane. By the steps of \eqref{reallimit} it falls as $1/z^2$ there, and a large semicircle contributes nothing. Integrate $f(z)/(z-\omega)$ along the real axis, passing above $z=\omega$ on a small clockwise half circle, which gives $-i\pi f(\omega)$. No pole is enclosed:
\begin{equation}
\mathcal P\!\int_{-\infty}^{\infty}\frac{f(\omega')}{\omega'-\omega}d\omega'-i\pi f(\omega)=0 .
\end{equation}
The imaginary part gives $\pi\,\mathrm{Re}f(\omega)=\mathcal P\int\varepsilon''(\omega')/(\omega'-\omega)\,d\omega'$. Because $\varepsilon''$ is odd, the negative half axis adds $1/(\omega'+\omega)$ to $1/(\omega'-\omega)$, and
\begin{equation}
\varepsilon'(\omega)-1=\frac2\pi\,\mathcal P\!\int_0^\infty\frac{\omega'\varepsilon''(\omega')}{\omega'^2-\omega^2}d\omega' .
\label{kk}
\end{equation}
For the imaginary axis, Cauchy's formula gives $f(i\xi)$ from the pole at $i\xi$ and zero from the pole at $-i\xi$, which lies outside the contour. Adding the two,
\begin{equation}
f(i\xi)=\frac1{2\pi i}\int_{-\infty}^{\infty}f(\omega')\left[\frac1{\omega'-i\xi}+\frac1{\omega'+i\xi}\right]d\omega'
=\frac1{\pi i}\int_{-\infty}^{\infty}\frac{\omega'f(\omega')}{\omega'^2+\xi^2}d\omega' .
\end{equation}
The even real part of $f$ drops out, and the odd imaginary part counts twice:
\begin{equation}
\varepsilon(i\xi)-1=\frac2\pi\int_0^\infty\frac{\omega'\varepsilon''(\omega')}{\omega'^2+\xi^2}d\omega' .
\label{kkimag}
\end{equation}
A conductor has $\varepsilon''\propto1/\omega$ at low frequency. The factor $\omega'$ cancels this pole, so \eqref{kkimag} still holds.

\section*{(d) The integral of the absorption}
\textit{Find $\int_0^\infty\omega\,\varepsilon''(\omega)\,d\omega$, and say when the answer fails.}

\textbf{Solution.} Multiply \eqref{kkimag} by $\xi^2$. The factor $\xi^2/(\omega'^2+\xi^2)$ rises steadily to 1 as $\xi$ grows, and $\omega'\varepsilon''\ge0$. By monotone convergence the limit may be taken under the integral, and the left side tends to $\omega_p^2$ by \eqref{imaglimit}. Therefore
\begin{equation}
\boxed{\int_0^\infty\omega\,\varepsilon''(\omega)\,d\omega=\frac\pi2\,\omega_p^2,\qquad \omega_p^2=\frac{4\pi ne^2}{m}}
\label{sum}
\end{equation}
The argument also proves that the integral converges. Taking $\omega\to\infty$ inside \eqref{kk} and comparing with \eqref{reallimit} gives the same result, but needs a separate argument for the region $\omega'\approx\omega$.

Forces between the particles move absorption along the frequency axis without changing the weighted total. A Drude conductor obeys the same rule.

The loss function $\mathrm{Im}(-1/\varepsilon)=\varepsilon''/|\varepsilon|^2$ has the same sum. Cauchy's formula extends \eqref{kkimag} to any $z$ in the upper half plane, with $-z^2$ in place of $\xi^2$. Off the imaginary axis $\mathrm{Im}\,z^2\neq0$ makes $\mathrm{Im}\,\varepsilon(z)\ne0$, and on it $\varepsilon>1$. So $\varepsilon$ has no zero there and $1-1/\varepsilon$ is analytic. It tends to $\omega_p^2/\xi^2$ at $z=i\xi$, and the steps above can be repeated.

A Debye term $\varepsilon''=\Delta\,\omega\tau/(1+\omega^2\tau^2)$ violates the rule. At high frequency $\omega\varepsilon''\to\Delta/\tau$, and the integral grows in proportion to its cutoff. In time, $4\pi\chi=(\Delta/\tau)e^{-t/\tau}$ is non-zero at $t=0$: the dipoles respond at once, without inertia. A Debye fit can therefore hold only at low frequency.

\section*{(e) The infrared part alone}
\textit{Ions of density $n_a$, mass $M_a$ and effective charge $Z_a^*e$ vibrate well below the electronic absorption. Find their share of the integral and the form of $\varepsilon$ in the transparent window above them.}

\textbf{Solution.} The electrons follow the ions adiabatically, and $Z_a^*$ includes the charge they carry along. For displacements $u_a$,
\begin{equation}
M_a\ddot u_a=Z_a^*eE-\sum_bK_{ab}u_b-\sum_b\Gamma_{ab}\dot u_b .
\end{equation}
An impulse, short for the ions but long for the electrons, gives $\dot u_a=Z_a^*eJ/M_a$. The polarization $\sum_an_aZ_a^*eu_a$ then starts with slope $J\sum_an_aZ_a^{*2}e^2/M_a$. This replaces $ne^2/m$ in \eqref{short}, and the steps that led to \eqref{sum} carry over to the ionic part of $\varepsilon$:
\begin{equation}
\int_0^\infty\omega\,\varepsilon''_{\rm ir}\,d\omega=\frac\pi2\Omega_{\rm ir}^2,\qquad
\Omega_{\rm ir}^2=4\pi e^2\sum_a\frac{n_aZ_a^{*2}}{M_a}.
\label{ir}
\end{equation}
Springs and friction drop out. For one silicon and two oxygen ions with charges $2,-1,-1$, the driven equations were solved with two different sets of springs and the same friction. Both integrals agree with \eqref{ir} to the five decimals printed.

In the window the ions move freely, while the electrons still respond almost statically with permittivity $\varepsilon_\infty$:
\begin{equation}
\varepsilon(\omega)\approx\varepsilon_\infty-\frac{\Omega_{\rm ir}^2}{\omega^2}.
\label{window}
\end{equation}
This rule is approximate, because it needs a clear gap between the two absorptions. Inverting it gives $-1/\varepsilon\approx-1/\varepsilon_\infty-\Omega_{\rm ir}^2/(\varepsilon_\infty^2\omega^2)$, so the infrared sum of the loss function is smaller than \eqref{ir} by the factor $1/\varepsilon_\infty^2$. Only the full sums are equal.

\section*{(f) A porous low-k film}
\textit{A film of composition SiO$_2$ has density 1.3 g/cm$^3$. Its vibrations are Lorentz oscillators at 0.056, 0.100 and 0.134 eV that add 0.45, 0.05 and 0.35 to $k$, each 0.005 eV wide. Its 16 valence, 8 Si L, 4 O K and 2 Si K electrons per unit sit at 21, 150, 700 and 2000 eV, with widths 10, 100, 400 and 1000 eV. Compare $k$ with the integral, and find the effective silicon charge.}

\textbf{Solution.} Frequencies are quoted as $\hbar\omega$. There are $1.303\times10^{22}$ units per cm$^3$ with 30 electrons each, so $n=3.909\times10^{23}$ cm$^{-3}$, $\hbar\omega_p=23.2$ eV and $(\hbar\omega_p)^2=539.0$ eV$^2$.

A Lorentz oscillator at $\omega_0$ that adds $\Delta$ to $k$ has weight $\Delta\,\omega_0^2$ in place of $\omega_p^2$. The vibrations give
\begin{equation}
(\hbar\Omega_{\rm ir})^2=0.45(0.056)^2+0.05(0.100)^2+0.35(0.134)^2=0.00820\ \mathrm{eV}^2 ,
\end{equation}
or $\hbar\Omega_{\rm ir}=90.5$ meV. Quadrature of $\omega\varepsilon''$ gives 846.65 eV$^2$, equal to $(\pi/2)(538.987+0.008)$ eV$^2$, and the loss function gives the same.

At $\omega=0$, \eqref{kk} reads $k-1=(2/\pi)\int\varepsilon''d\omega/\omega$. Here $k=2.51$ and $\varepsilon_\infty=1.66$, so vibrations supply 56\% of $k-1$, yet only 0.0015\% of the full sum. One integral divides the absorption by $\omega$ and the other multiplies it.

In this model the full sum converges slowly. Scaled to count electrons per unit, it reaches 15.5 at 100 eV, 26.0 at 1 keV and 29.97 at 100 keV. These partial counts belong to the model, which gives each shell a weight equal to its occupancy. In real atoms transitions into filled levels are blocked, so the Si K shell carries only about 1.5 and the outer shells carry more; only the total is fixed. Far above a Lorentz resonance of weight $\omega_j^2$ and width $\gamma_j$, $\omega\varepsilon''\to\omega_j^2\gamma_j/\omega^2$, so a cutoff $\omega_c$ loses the fraction $(2/\pi)\gamma_j/\omega_c$ of its sum. The electron-weighted mean width is $(160+800+1600+2000)/30=152$ eV, which accounts for the missing 0.03 electron at 100 keV.

The infrared sum should be $(\pi/2)\times0.008196=0.01287$ eV$^2$. Stopped at 0.25 eV it is 0.01275 eV$^2$: the lost vibrational tail is 1.5\% of the target and an electronic tail adds 0.6\%. That second tail is a fault of the Lorentz form, which absorbs inside the electronic gap. At 0.5 eV the fall of $\varepsilon'$ below $\varepsilon_\infty$ is 1.055 times that in \eqref{window}. The finite vibrational frequencies enlarge it, since $1/(\omega^2-\omega_0^2)>1/\omega^2$, and the rise of the electronic part with $\omega$ offsets some of this.

For the charge, take each ion's effective charge to be the same in all directions. Neutrality with equal oxygens then gives $Z_{\rm O}^*=-Z_{\rm Si}^*/2$. In a real Si-O-Si bridge the oxygen charge depends on direction. The infrared sum then contains its mean square, which exceeds the square of its mean, so the estimate below is too high for silicon. If the largest principal value of the oxygen charge is two to three times the other two, the excess is 3 to 7\%, as large as the pore correction of part (g) and opposite in direction. With $N_u$ units per volume, \eqref{ir} becomes
\begin{equation}
\Omega_{\rm ir}^2=4\pi N_ue^2Z_{\rm Si}^{*2}\left(\frac1{M_{\rm Si}}+\frac1{2M_{\rm O}}\right).
\end{equation}
Here $4\pi N_ue^2\hbar^2/m=539.0/30=17.97$ eV$^2$. Multiplying by $m(1/M_{\rm Si}+1/2M_{\rm O})=3.668\times10^{-5}$ gives $6.59\times10^{-4}$ eV$^2$, so $Z_{\rm Si}^*=\sqrt{0.00820/0.000659}=3.53$. The sum cut at 0.25 eV would give 3.51.

\section*{(g) Fields around the pores}
\textit{The film is a solid of density 2.2 g/cm$^3$ with empty spherical pores. How do the pores change the two sum rules and the charge?}

\textbf{Solution.} The porosity is $p=1-1.3/2.2=0.409$. In the Maxwell Garnett approximation a solid of permittivity $\varepsilon_s$ gives a film of permittivity
\begin{equation}
F(\varepsilon_s)=\varepsilon_s\,\frac{1+2p+2(1-p)\varepsilon_s}{1-p+(2+p)\varepsilon_s}.
\end{equation}
Far above all resonances $\varepsilon_s=1-\omega_{ps}^2/\omega^2$, with $\omega_{ps}$ the plasma frequency of the solid, so $F\approx F(1)-F'(1)\,\omega_{ps}^2/\omega^2$. At $\varepsilon_s=1$ numerator and denominator both equal 3, with derivatives $5-2p$ and $2+p$. Hence $F(1)=1$ and
\begin{equation}
F'(1)=\frac{3(5-2p)-3(2+p)}{9}=1-p .
\end{equation}
The full sum follows the mean electron density, as \eqref{sum} requires. This is a check of the formula, used here at all frequencies. In a real film the Maxwell Garnett approximation needs wavelengths long compared with the pores, and a photon of 2000 eV has a wavelength of only 0.62 nm.

In the infrared window the expansion is about the solid's $\varepsilon_\infty$ instead, and the weight is $F'(\varepsilon_\infty)\Omega_s^2$, with $\Omega_s$ the solid's infrared plasma frequency. Relative to scaling by density, the factor is $F'(\varepsilon_\infty)/(1-p)=0.878$ for $\varepsilon_\infty=2.10$. As a test, a solid with this $\varepsilon_\infty$ was given one vibration at 0.12 eV, of width 0.005 eV and step 1.5. Quadrature to 0.4 eV gives 0.872. This is 0.7\% below the prediction. The lost vibrational tail removes 0.85\%, close to the estimate of part (f), $(2/\pi)(0.005/0.4)=0.8\%$, and the tail of the solid's electronic oscillator, placed at 21 eV with width 1 eV, returns 0.16\%.

The charge deduced from the film therefore rises to $3.527/\sqrt{0.878}=3.76$, or 7\%. To match the film's own $\varepsilon_\infty=1.66$ the solid would need 2.22 instead of 2.10, which changes the charge only to 3.77.

The parameters are rough values in the regime of porous silica, whose permittivity can lie near 2.5. Real low-k films often contain organic groups, which change the electron count and add vibrations, so the charge above should not be carried over to them. Non-spherical or connected pores would change the 7\%. Moisture modelled as a Debye term of step 0.1 and time 10 ps raises $k$ by 0.1, but adds only 0.013\% to the infrared sum up to 0.25 eV. This leaves out water's own vibrations.

Two corrections to the full sum remain. Free nuclei with bare charges $Z_a$ add $4\pi e^2\sum_an_aZ_a^2/M_a$ to $\omega_p^2$, here 0.027\%; the model's separate vibrational term is smaller still. For fast core electrons the term $-p^4/8m^3c^2$ lowers the mean inverse mass by the fraction $5\langle p^2\rangle/6m^2c^2$. With unscreened core momenta this removes roughly 0.15\% in the strict long-wavelength limit. For light with wavenumber $\omega/c$, retardation enters the sum at the same order and changes the fraction to $\langle p^2\rangle/2m^2c^2$, or about 0.09\%. Screening lowers these figures to about 0.13\% and 0.08\%. At 2000 eV the photon wavenumber times the silicon 1s radius is 0.04, so the long-wavelength assumption is sound for absorption by that shell. For the wider outer orbitals this product is larger, but they emit fast photoelectrons, and the correction to their absorption is set mainly by the photoelectron speed $v$. Taken alone, it is $(v/c)^2$ times a factor of order one that depends on the orbital, and $(v/c)^2$ is 0.8\% at 2000 eV and 17\% at 50 keV. Relativistic corrections to the electron are of the same order and can offset much of it in the total absorption, so at such energies the two must be treated together.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Two-electron model: oscillator-strength sum = 2.000000
Kick displacement / free value, t=0.01 a.u. = 0.999991
Kick displacement / free value, t=2 a.u. = 0.7190
One electron, local potential: sum = 1.000000
One electron, non-local potential: sum = 0.800000
Film density (rough input) = 1.3 g/cm3
Solid density (rough input) = 2.2 g/cm3
SiO2 unit density = 1.3030e+22 cm^-3
Electron density = 3.9090e+23 cm^-3
Electronic plasma energy = 23.216 eV
Electronic plasma energy squared = 538.987 eV^2
Vibration: centre 0.056 eV, step 0.45, width 0.005 eV
Vibration: centre 0.100 eV, step 0.05, width 0.005 eV
Vibration: centre 0.134 eV, step 0.35, width 0.005 eV
Electrons: 16 per unit, centre 21 eV, width 10 eV
Electrons: 8 per unit, centre 150 eV, width 100 eV
Electrons: 4 per unit, centre 700 eV, width 400 eV
Electrons: 2 per unit, centre 2000 eV, width 1000 eV
Full sum by quadrature = 846.652 eV^2
(pi/2) x total squared plasma energy = 846.652 eV^2
Loss-function sum by quadrature = 846.652 eV^2
Drude test: sum / expected = 0.999994
Largest Kramers-Kronig error in Re eps = 9.7e-06
xi=1e+00 eV: xi^2(eps(i xi)-1)/plasma^2 = 0.00121
xi=1e+02 eV: xi^2(eps(i xi)-1)/plasma^2 = 0.53154
xi=1e+04 eV: xi^2(eps(i xi)-1)/plasma^2 = 0.98285
xi=1e+06 eV: xi^2(eps(i xi)-1)/plasma^2 = 0.99985
Static permittivity k = 2.5084
Electronic permittivity eps_inf = 1.6584
Vibrational share of k-1 = 56.4 %
Vibrational share of full sum = 0.00152 %
Effective electrons per unit up to 0.25 eV = 0.0004519
Effective electrons per unit up to 100 eV = 15.47
Effective electrons per unit up to 1000 eV = 26.01
Effective electrons per unit up to 100000 eV = 29.97
Infrared plasma energy = 90.53 meV
Infrared weight, (pi/2) Omega_ir^2 = 0.012874 eV^2
Partial sum up to 0.25 eV = 0.012752 eV^2
Vibrational tail lost = 1.54 %
Electronic tail gained = 0.60 %
Window law at 0.5 eV: actual/predicted drop = 1.0552
Driven ions, two spring sets: sum/expected = 1.00000, 1.00000
Effective Si charge, full infrared weight = 3.527 e
Effective Si charge, sum cut at 0.25 eV = 3.510 e
Porosity = 40.9 %
Porous test: total sum / density-scaled = 1.00000
Porous test: infrared sum / density-scaled = 0.8720
Pore-field factor predicted = 0.8781
Effective Si charge with pore fields = 3.764 e
Debye sum: growth when cutoff doubles = 2.0004
Moisture (step 0.1, 10 ps) / infrared sum = 0.0128 %
Nuclear-motion addition to full sum = 0.0274 %
Relativistic core reduction, rough = 0.154 %
Retardation, k x Si 1s radius at 2000 eV = 0.0383
\end{verbatim}
